Why Quantum Wells Can Permit Auger Recombination Without an Activation Barrier

**Q.** I measure non-radiative recombination in III-V layers for silicon photonics. In bulk material I am told that Auger recombination is thermally activated. Where does the barrier come from?

**A.** Take the process in which an electron and a heavy hole recombine and a second electron receives the energy. Assume parabolic, isotropic bands with masses mc and mh, and so few carriers that Boltzmann statistics hold. The two electrons have wavevectors k1 and k2. The hole is an empty valence state of wavevector kh, so it carries momentum −ħkh. The initial kinetic energy and total wavevector are

K = ħ²(k1² + k2²)/2mc + ħ²kh²/2mh,
P = k1 + k2 − kh.

In bulk, the ejected electron must carry all of P and all of the energy:

Eg + K = ħ²P²/2mc.

Now treat the three initial carriers as one body of mass M = 2mc + mh. Write pi for their three wavevectors (k1, k2, −kh) and mi for their masses, and define the energy of relative motion

Eint = Σ ħ²|pi − (mi/M)P|²/2mi.

Expanding the square gives K − ħ²P²/M + ħ²P²/2M, because Σpi = P and Σmi = M. Hence

K = ħ²P²/2M + Eint, with Eint ≥ 0.

Let x = ħ²P²/2M. Since ħ²P²/2mc = (M/mc)x, the conservation law becomes

Eg + Eint = r x, with r = M/mc − 1 = 1 + mh/mc.

Both x and K = x + Eint are least when Eint = 0, so

Kth = Eg/r = Eg mc/(mc + mh).

The barrier comes from momentum conservation. One light electron cannot take up the energy Eg without also taking a large momentum, and the initial carriers must bring that momentum with them. A heavy hole brings it cheaply, which is why Kth is much smaller than Eg.

**Q.** What is it for my material, and how strongly does it act?

**A.** Use rough parameters for InGaAs between InP: Eg = 0.75 eV, mc = 0.042 m0, mh = 0.45 m0. Then r = 1 + 0.45/0.042 = 11.7, and

Kth = 0.75 eV / 11.7 = 64 meV.

At 300 K, kT = 25.9 meV and exp(−Kth/kT) = 0.084. The barrier is modest at room temperature and severe in the cold.

The thermal density S of configurations that conserve energy shows this. The energy x has a three-dimensional Maxwell distribution, and Eint, with six quadratic degrees of freedom, has the distribution Eint² exp(−Eint/kT)/2(kT)³. The energy condition sets x = (Eg + Eint)/r and contributes 1/r. When kT is small compared with Kth, √x can be replaced by √Kth, and the remaining integral over Eint gives (1 + 1/r)⁻³:

S ≈ (2/√π) √Kth (kT)^(−3/2) exp(−Kth/kT) / [r (1 + 1/r)³].

Without that replacement the integral gives 0.403 per eV at 300 K, and random sampling of the nine wavevector components gives 0.405 per eV. This is phase space only; the bulk matrix element is not included.

If you plot ln S against 1/kT, the negative slope is an apparent activation energy of Kth − (3/2)kT, the second term coming from the prefactor. At 77 K this is 64.0 − 10.0 = 54 meV, as the full integral also gives.

**Q.** And what changes when I put the carriers in a quantum well?

**A.** The well potential U(z) depends on z, so the electron's normal momentum is not conserved. The layers are uniform in the plane, so the in-plane momentum still is. From here on, all wavevectors k1, k2, kh and P are in-plane.

Measure energies from the conduction edge of the well. With electron and hole subband energies Ec1 and Eh1, carriers at rest in the plane deliver the final electron to

Ef0 = Eg + 2Ec1 + Eh1.

One Ec1 belongs to each electron. With in-plane motion, the energy left for the final electron's normal motion is

E = Ef0 + K − ħ²P²/2mc.

Suppose Ef0 exceeds the conduction barrier Vc. Then P = 0 and K = 0 is an allowed configuration, because above the barrier there is a continuum of normal states and one of them has the energy Ef0. Nothing has to be supplied thermally.

For an 8 nm well with offsets of 0.25 eV (conduction) and 0.35 eV (valence), Ec1 = 62 meV and Eh1 = 10 meV. So

Ef0 = 0.750 + 0.125 + 0.010 = 0.885 eV,

which is 0.635 eV above the barrier. The channel is open.

**Q.** What if the barrier is so high that the final electron stays in the well?

**A.** Then its normal energy must equal a discrete level En. For a level below Ef0, setting E = En and repeating the algebra in two dimensions gives Ef0 − En + Eint = r x, so a threshold returns:

K = (Ef0 − En)/r.

In a symmetric well with all carriers in their ground subbands, the final state must be even, for a reason that appears in the amplitude below. With a 1.2 eV barrier and the other parameters unchanged, Ef0 = 0.948 eV and the nearest even level below it is at 0.800 eV. The threshold is 0.148 eV / 11.7 = 12.6 meV. A level above Ef0 would instead cost at least En − Ef0, but this well has no even bound level there. Confinement alone therefore does not guarantee a barrier-free process; an available final state is also needed.

**Q.** Being allowed is not the same as happening. Is there any amplitude at zero in-plane momentum?

**A.** At precisely zero there is none, in this model. Let q = k1 − kh be the in-plane wavevector transferred. The Coulomb interaction between planes z and z′ is

(e²/2εs q) exp(−q|z − z′|),

where εs is the permittivity. The recombining pair acts as a transition dipole d with envelope g(z) = f2(z)fh(z), where f2 and fh are the electron and hole ground envelopes. For a pure heavy hole d lies in the plane and is circular, so its charge density is proportional to q·d, with |q·d| proportional to q. That factor cancels the 1/q. I take the second electron to have the opposite spin to the recombining one, which removes the exchange term. The amplitude is then a constant times

I(q) = ∫∫ fF(z) f2(z) exp(−q|z − z′|) g(z′) dz′ dz,

with fF the final envelope, given unit amplitude in the barrier. Because g and f2 are even, so must fF be.

Expand the exponential for small q. The constant term is ∫g dz′ times ∫fF f2 dz, which vanishes because fF and f2 are eigenstates of the same Hamiltonian at different energies. What remains is

I(q) ≈ −q J,
J = ∫ fF D f2 dz, D(z) = ∫ g(z′)|z − z′| dz′.

The squared amplitude starts as q². Thermal motion supplies a small q without any minimum energy, so this zero costs a power of T and no exponential.

**Q.** The ejected electron still ends up with a large normal momentum. Who gives it that momentum?

**A.** The Coulomb force between two carriers conserves their total momentum, so the balance must come from the walls. One can see how by writing the electron's Hamiltonian as H = −c∂² + U, with c = ħ²/2mc and ∂ = d/dz. I assume the same mass in well and barrier. The first commutator is

[H, D] = −c(D″ + 2D′∂).

Taken between fF and f2 it equals (E − Ec1)J. Commute with H once more. The kinetic part gives

c²[∂², D″ + 2D′∂] = c²(D⁗ + 4D‴∂ + 4D″∂²).

The potential part gives −2cD′[U, ∂] = +2cD′U′, since [U, ∂] = −U′. Therefore

(E − Ec1)² J = 2c⟨fF|D′U′|f2⟩ + c²⟨fF|D⁗ + 4D‴∂ + 4D″∂²|f2⟩.

The first term contains U′; the force of the walls on the ejected electron is −U′. For walls at z = ±a, U′ = Vc[δ(z − a) − δ(z + a)]. D′ is odd, so both walls add:

first term = 4c Vc D′(a) fF(a) f2(a).

The second term contains D″ = 2g. It exists because the recombining pair is squeezed into the well and makes a non-uniform field. Part of the momentum passes to the pair, which its own walls hold in place.

For the 8 nm well at E = 0.885 eV, dividing by (E − Ec1)² gives −0.159 nm^1.5 from the electron's own walls and −0.256 nm^1.5 from the pair's field. The sum, −0.415 nm^1.5, agrees with J integrated directly from its definition. Here the pair's part is the larger.

**Q.** When do the electron's own walls dominate?

**A.** In a wide well the first term does dominate. Let 1/β be the distance over which f2 decays into the barrier, and let Le = L + 2/β be the effective width. Then f2 ≈ √(2/Le) cos(πz/Le), and the wall lies a distance 1/β inside the node of this cosine:

f2(a) ≈ √(2/Le) π/(β Le), which falls as Le^(−3/2).

D′(a) is the part of ∫g dz inside the well and tends to one, so the first term falls as Le^(−3/2).

In the second term a rapidly oscillating fF multiplies functions that are smooth inside each layer. Integration by parts leaves contributions from the walls. There f2, fh and their first derivatives each scale as Le^(−3/2), so terms such as g′f2′ scale as Le^(−9/2). Relative to the first term, the second falls as Le^(−3).

The root-mean-square pair part divided by the root-mean-square total, each taken over final energies of 0.6 to 1.3 eV, is 0.63 for 8 nm, 0.013 for 30 nm and 0.0017 for 60 nm. Between 30 and 60 nm the squared total falls with power −2.8 of Le, near the expected −3. Incomplete averaging over interference between the two walls may explain the difference; I have not separated that effect.

**Q.** Does this recover bulk behaviour when the well becomes very wide?

**A.** In one respect: the barrier-free contribution per volume vanishes. This is simplest to show in the cold limit at each width, where qL stays small. The rate per area is C2 n2² p2, with sheet densities n2 = n3L and p2 = p3L. Dividing by L gives an equivalent volume coefficient C3 = C2L². Since C2 is proportional to J², which falls as L⁻³, C3 falls as 1/L. The barrier-free process is a surface contribution, and its part of the volume coefficient disappears as L grows. At any fixed width, though, sufficient cold leaves it larger than the activated bulk process. At a fixed temperature, a wide well eventually has qL > 1 and many occupied subbands, and this simple law no longer applies.

**Q.** So where does abruptness enter? Would a graded interface restore the barrier?

**A.** No. Any confining U(z) breaks normal momentum conservation, so grading restores no threshold as long as the final electron still lies above the barrier. It can change the amplitude. Give each wall the shape tanh(z/w), whose force is spread as sech²(z/w)/2w. If f2 and D′ vary little across the wall and fF is a wave of wavevector k, the first term is multiplied by

s = ½ ∫ sech²(u) exp(ikwu) du.

Call the integral Y. On a line shifted up by iπ, sech² repeats and the exponential gains a factor exp(−πkw). Between the two lines lies one double pole, at u = iπ/2, where sech² ≈ −1/(u − iπ/2)². Its residue is −ikw exp(−πkw/2), so

Y[1 − exp(−πkw)] = 2πkw exp(−πkw/2),
s = (πkw/2)/sinh(πkw/2).

A sharp wall (kw ≪ 1) gives s ≈ 1. A soft wall gives s ≈ πkw exp(−πkw/2), because a gentle force contains little of the short wavelength needed. The required k in our well is 0.99 per nm, while confinement alone suggests π/L = 0.39 per nm.

For w = 2 nm, πkw/2 = 3.1 and s² = 0.08. In a 30 nm well, with the final-energy range held fixed, the computed mean of the weighted squared amplitude [(E − Ec1)²J]², relative to abrupt walls, is 0.48, 0.084 and 0.0031 for w = 1, 2 and 4 nm. The estimate uses one fixed wavevector, while the computed mean covers a range and the electron's wavevector also changes across a soft wall. At w = 4 nm the estimate, s² = 0.0006, is about five times too small, so it shows the trend and not the exact value.

**Q.** Then I should grade my 8 nm wells?

**A.** The model cannot settle that. With parabolic bands, modest grading does not help. In the 8 nm well the same ratio is 1.04, 1.13, 1.35 and 1.39 for w = 0.25, 0.5, 1 and 2 nm. Grading raises this weighted squared amplitude, by up to 39% at these four widths and by about 45% near w = 1.5 nm. The rate contains J² without the weight, and the band mean of J² itself rises less, by about a tenth at most. At each well's own final energy, the cold-limit factor J²/kb changes by about +4, +11, +23 and −3% for the same four widths. The estimate for s does not cover this case, because the pair's field matters and grading reshapes the whole well. The narrower bottom of the graded well squeezes the heavy hole, and with it the pair's charge, although the lighter electron spreads slightly. Whether this more compact pair is what offsets the softer walls has not been tested separately. The result is not robust. Wider grading does lower J²/kb, to about 0.5 and 0.2 of the abrupt value at w = 3 and 4 nm. At the larger final wavevector of a non-parabolic band, about 1.43 per nm (see the last answer), the parabolic J² relative to abrupt walls is about 0.77, 0.31, 0.07 and 0.89 for w = 0.25, 0.5, 1 and 2 nm, and its mean over final energies of 1.5 to 2.2 eV is 0.77, 0.36, 0.66 and 3.5. In a narrow well even the sign of the effect depends on the final wavevector, so these numbers are no design rule for a real well.

So the claim that abrupt interfaces permit the process needs dividing. Confinement removes the conservation law. Abruptness keeps the amplitude large when the well is wide compared with the final wavelength and the walls dominate.

**Q.** What temperature dependence should I expect, then?

**A.** Start with the cold limit. In a normalisation length Λ, even final states are spaced by 2π/Λ in wavevector and have squared amplitude 2/Λ. Their product with the density of states gives I²/π times dk/dE = 1/(2c kb), where kb is the wavevector in the barrier. The rate factor is therefore

W = ⟨I²/(2πc kb)⟩.

Each in-plane component of k1 has variance mc kT/ħ², and each component of kh has variance mh kT/ħ². Adding two components of each,

⟨q²⟩ = 2(mc + mh)kT/ħ².

With I² = q²J²,

W ≈ [2(mc + mh)kT/ħ²] J²/(2πc kb).

This is proportional to T. A direct thermal average between 2 and 4 mK gives the power 0.998. That range tests a mathematical limit, with densities low enough for Boltzmann statistics; it is not a proposed experiment.

At 30 K, ⟨q²⟩ = 0.033 nm⁻². With c = 0.907 eV nm² and kb = 0.837 per nm,

W ≈ 0.033 × 0.172/(2π × 0.907 × 0.837) = 0.0012 per eV.

The full average is 0.0009 per eV. The linear law is already about a third too high. Two larger corrections partly cancel: √⟨q²⟩ L ≈ 1.5 is not small, which lowers the true amplitude, while thermal motion on average lowers the energy left for normal motion, which raises the rate factor in this well.

**Q.** How does that compare with bulk over a range I can measure?

**A.** Hold the carrier densities fixed and compare each quantity with its own 300 K value. At 77 K the well's rate factor is 0.31 and the bulk phase space 0.0057. At 30 K they are 0.11 and 6 × 10⁻⁹.

The well's apparent activation energies are 2.6, 8.4 and roughly 4 to 5 meV at 30, 77 and 300 K; the last value is numerically uncertain by about 1 meV. A rate proportional to T gives an apparent activation energy equal to kT, which is 2.6 meV at 30 K. The match at 30 K is accidental, since the linear law is already a third too high there; at 77 K the slope exceeds kT = 6.6 meV. These numbers are slopes of a slowly varying function, not barriers.

At 300 K the slope is well below kT. The small-q law has failed there, and 10% of thermal configurations would leave the final electron below the barrier. I left those out, so the calculation covers the continuum channel and not the total Auger rate.

**Q.** How far can I carry these numbers to a real InGaAs well?

**A.** The kinematics carry over better than the magnitudes. The transition energy, 0.75 + 0.062 + 0.010 = 0.82 eV, corresponds to about 1.5 µm, so the well is in the telecom range. A real interface roughly half a nanometre wide resembles w = 0.25 nm, which changes the weighted squared amplitude by 4% with parabolic bands, but lowers J² by about a quarter at the larger wavevector estimated below. Other assumptions matter much more:

- **Non-parabolic conduction band.** At about 0.9 eV the final electron is far from the parabolic region. A two-band estimate raises its wavevector in the well from 0.99 to 1.43 per nm and the bulk threshold from 64 to 148 meV. Evaluating the parabolic J at that larger wavevector reduces J² to 0.009 of the value used. Most of that reduction comes from the larger energy in the denominator, which a real band would not have: (E − Ec1)⁴ rises by a factor of about 22. Without that rise the factor is about 0.2, though it lies near an interference zero and runs from 0.005 to 0.4 as the energy moves by ±0.3 eV. This is still only a rough estimate, but it shows that the magnitude should not be trusted.
- **Barrier mass.** A rough InP mass of 0.08 m0 gives a barrier wavevector of 1.15 instead of 0.84 per nm, and the mass step adds a wall term absent here.
- **Hole mixing.** In-plane motion mixes heavy and light holes. A four-band estimate for this well gives an in-plane hole mass near 0.1 m0 at the subband edge, not the 0.45 m0 used here, and the band is far from parabolic. The values of ⟨q²⟩ and the 12.6 meV threshold therefore belong to the simple model. Mixing also gives the hole a light-hole part proportional to its wavevector, with a dipole along z. Even in the cold limit this adds an amplitude comparable with qJ, so the rate can stay proportional to T but its prefactor is unreliable.
- **Degeneracy.** At 10¹² electrons per cm² and 300 K, the chemical potential is 54 meV above the subband edge. Boltzmann statistics fail, and filled states already provide kinetic energy that weakens the bulk barrier too.

Split-off-band processes, phonon-assisted recombination, parallel-spin pairs and screening are also missing. So are holes in excited subbands, about a quarter of all holes at 300 K in the single-mass model and about a third with band mixing; the ratios to the 300 K value therefore describe the ground-subband channel only. A weak temperature dependence in your data would be compatible with the barrier-free channel, but would not identify it. The firm result concerns kinematics: with the final electron above the barrier, in-plane conservation imposes no minimum thermal energy. The numerical output below gives the remaining values.

Computed values

```
Inputs: Eg 0.75 eV, mc 0.042 m0, mh 0.45 m0, well width 8.0 nm
Inputs: conduction offset 0.25 eV, valence offset 0.35 eV
Bulk threshold kinetic energy: 64.0 meV
kT at 300 K: 25.85 meV; exp(-K_th/kT): 0.0840
Bulk phase space at 300 K, formula: 0.4032 per eV
Bulk phase space at 300 K, random sampling: 0.4054 per eV
Electron subband energy: 62.3 meV; hole: 10.3 meV
Final electron energy above well edge: 0.885 eV
Final electron energy above barrier: 0.635 eV
Final wavevector in barrier: 0.837 per nm; in well: 0.988 per nm
Confinement wavevector pi/L: 0.393 per nm
J at the final energy: -0.4147 nm^1.5
  part from the electron's own walls: -0.1588 nm^1.5
  part from the field of the pair: -0.2559 nm^1.5
Band means below: final energies 0.6 to 1.3 eV above well edge
rms pair part / rms total, wells 8, 30, 60 nm: 0.626, 0.0133, 0.00166
Power of effective width in squared amplitude, 30 to 60 nm: -2.81
Edge grading w (nm): 0.25, 0.5, 1, 2
  10-90 % edge widths (nm): 0.549, 1.1, 2.2, 4.39
  squared amplitude / abrupt, 8 nm well: 1.04, 1.13, 1.35, 1.39
  same, 30 nm well, w = 1, 2, 4 nm: 0.476, 0.0843, 0.00306
Temperatures (K): 30, 77, 300
  well rate factor (per eV): 0.000896, 0.00258, 0.00845
  well rate / its 300 K value: 0.106, 0.305, 1
  bulk phase space / its 300 K value: 6.34e-09, 0.00571, 1
  apparent activation energy, well (meV): 2.56, 8.36, 4.23
  apparent activation energy, bulk (meV): 60.2, 54.2, 26.4
Power of T in the well rate, cold limit (2 to 4 mK): 0.998
High barrier 1.2 eV: final energy 0.948 eV, subband 0.800 eV
  threshold that returns: 12.6 meV
Neglected effects, sized:
  bulk threshold with non-parabolic final electron: 148 meV
  non-parabolic final wavevector in well: 1.43 per nm
  J squared at that wavevector / value used: 0.00902
  barrier wavevector with barrier mass 0.08 m0: 1.15 per nm
  electron chemical potential above subband, 1e+12 per cm2, 300 K: 54 meV
  thermal in-plane hole wavevector, 300 K: 0.55 per nm
  share of configurations with bound final state at 30, 77, 300 K: 0, 0.000315, 0.103
```
